# Double macroscopic averaging and the electrostatic step at a Si/SiO2 interface

## The reading problem

A band offset at a Si/SiO2 interface requires a common energy reference for the two solids. A calculation of an interface cell supplies one: the electrostatic potential, continuous from silicon into oxide. Averaged over planes parallel to the interface, it still swings by electronvolts from one atomic layer to the next. The sought quantity is the difference between the mean levels on the two sides, and it may be no larger than these swings. A value read at one point on each side therefore says little.

The remedy is to average over a window one silicon layer period long, and then over a window one oxide layer period long. Two things must be shown: that both oscillations vanish, and that the difference of mean levels survives.

Let $z$ be the coordinate normal to the interface, with silicon on the left and SiO2 on the right. Let $U(z)$ be the plane-averaged electrostatic potential energy of an electron. The assumptions are:

- For $z<z_L$, $U$ coincides with a function of period $a$ and cell mean $U_L$.
- For $z>z_R$, $U$ coincides with a function of period $b$ and cell mean $U_R$.
- There is no macroscopic field on either side. This is relaxed later.

The second assumption requires crystalline SiO2; the amorphous case is also treated below. The electrostatic step is

$$\Delta U=U_R-U_L. \tag{1}$$

## One window

The average over a window of length $p$ is

$$A_pf(z)=\frac1p\int_{-p/2}^{p/2}f(z+s)\,ds=\frac1p\int_{z-p/2}^{z+p/2}f(t)\,dt. \tag{2}$$

In the second form $z$ appears only in the limits, so

$$\frac{d}{dz}A_pf(z)=\frac{f(z+p/2)-f(z-p/2)}{p}. \tag{3}$$

If $f$ has period $p$, the two values in the numerator are equal, since their arguments differ by one period. The derivative vanishes and $A_pf$ is constant. By (2) the constant is the integral over one period divided by the period, which is the cell mean. The window $a$ thus flattens the silicon side to $U_L$, whatever the shape of the oscillation.

To see what it does to the oxide side, apply (2) to a plane wave:

$$A_p e^{iqz}=e^{iqz}\,\frac1p\int_{-p/2}^{p/2}e^{iqs}ds=S(qp/2)\,e^{iqz},\qquad S(x)=\frac{\sin x}{x}. \tag{4}$$

The oxide potential contains the wave numbers $q_n=2\pi n/b$. Its harmonic $n$ is therefore multiplied by

$$S(q_na/2)=\frac{\sin(\pi na/b)}{\pi na/b}. \tag{5}$$

This vanishes for every $n\neq0$ if $a/b$ is a nonzero integer. Otherwise the first harmonic, if present, survives. Exchanging $a$ and $b$ gives the factor for silicon harmonics under the window $b$, whose magnitude is at most $a/(\pi nb)$. A window much longer than the silicon period thus suppresses the silicon oscillation without removing it, unless $b$ is a multiple of $a$.

If $a/b$ is rational, one window equal to a common multiple of both periods would flatten both sides. For $a=1.4$ Å and $b=2.5$ Å the shortest is 35 Å, since $25a=14b=35$ Å. Such a window needs very thick layers. For these periods, two successive windows do the same work within $a+b=3.9$ Å. The single window is the shorter one only when one period is a multiple of the other.

## Two windows

Define

$$U_2(z)=A_bA_aU(z)=\frac1{ab}\int_{-b/2}^{b/2}du\int_{-a/2}^{a/2}ds\;U(z+s+u). \tag{6}$$

The integrand is bounded and the limits are fixed, so the integrals may be exchanged, and $A_bA_a=A_aA_b$. The largest value of $|s+u|$ is

$$\ell=\frac{a+b}{2}. \tag{7}$$

Hence $U_2(z)$ depends only on values of $U$ within $\ell$ of $z$.

Take $z<z_L-\ell$. Every value used in (6) then lies in bulk silicon, where $U$ may be replaced by its periodic form. The inner average gives $U_L$ at every point the outer one uses, and the average of a constant is that constant. Now take $z>z_R+\ell$. Every value used lies in bulk oxide. Write the product as $A_aA_b$, so that the window $b$ acts first and gives $U_R$; the window $a$ leaves it unchanged. Together,

$$U_2(z)=\begin{cases}U_L, & z<z_L-\ell,\\ U_R, & z>z_R+\ell.\end{cases} \tag{8}$$

The difference of the plateaus is $\Delta U$. Each side is flattened by its own window, while the other window does no harm because it preserves constants.

Equation (8) also gives a thickness condition. Suppose a layer of thickness $D$ lies between two interfaces, each disturbing it to a depth $d$. A plateau is guaranteed if

$$D>2d+a+b, \tag{9}$$

because $d+\ell$ is lost at each end.

## What happens inside the interface

The double average can be written with one kernel, $U_2(z)=\int W(s)U(z+s)\,ds$. Here $W(s)$ is $1/(ab)$ times the overlap length of an interval of length $a$ centred at zero and one of length $b$ centred at $s$. For $a<b$,

$$W(s)=\begin{cases}1/b, & |s|\le (b-a)/2,\\ (\ell-|s|)/(ab), & (b-a)/2<|s|<\ell,\\ 0,& |s|\ge\ell.\end{cases} \tag{10}$$

In the first line the short interval lies wholly inside the long one and the overlap is $a$. In the second the overlap shrinks linearly to zero. The flat part has area $(b-a)/b$ and the two triangles together have area $a/b$, so the total is 1.

The kernel is even, so its first moment vanishes. For its second moment, use the two shifts in (6):

$$\sigma^2=\overline{(s+u)^2}=\overline{s^2}+2\,\overline{s}\,\overline{u}+\overline{u^2}=\frac{a^2+b^2}{12}. \tag{11}$$

The bars are averages over the windows; $\overline s=\overline u=0$, and $\overline{s^2}=(1/a)\int_{-a/2}^{a/2}s^2ds=a^2/12$, with the same form for $b$.

The step height is preserved, but its profile is smeared with an rms width $\sigma$. The shape of $U_2$ between the plateaus depends on the windows as well as on the interface. It should not be read as the microscopic potential there.

## The step as a dipole

Let $n(z)$ be the plane-averaged charge density divided by the elementary charge $e$, positive for positive charge. The electrostatic potential obeys $\phi''=-en/\varepsilon_0$; lateral derivatives have dropped out because the plane average of a laterally periodic function's derivative is zero. Since $U=-e\phi$,

$$U''=Kn,\qquad K=\frac{e^2}{\varepsilon_0}=180.951\ \text{eV Å}. \tag{12}$$

Differentiation under the fixed limits of (6) gives $U_2''=Kn_2$, with $n_2=A_bA_an$. On the plateaus $U_2''=0$, so $n_2=0$ there: the averaged charge is confined to the interface. Choose $z_1$ and $z_2$ on the left and right plateaus and integrate by parts:

$$\Delta U=\int_{z_1}^{z_2}U_2'\,dz=\big[zU_2'\big]_{z_1}^{z_2}-\int_{z_1}^{z_2}zU_2''\,dz=-K\int_{z_1}^{z_2}z\,n_2(z)\,dz. \tag{13}$$

The bracket vanishes because $U_2'=0$ on both plateaus. The sign is as expected: electrons moved to the right leave positive charge on the left, the integral is negative, and the electron energy is higher on the right.

The same integral with the raw density has no definite value. If its lower limit is $c$, then

$$\frac{d}{dc}\left[-K\int_c^{z_2}z\,n(z)\,dz\right]=Kc\,n(c), \tag{14}$$

which does not vanish in a crystal, where $n$ oscillates. Averaging removes this dependence on the cut.

## A model with a known step

The result can be tried on a charge density whose step follows without any averaging. Each crystal is a stack of neutral planes. A plane holds $N$ positive charges per unit area in a Gaussian sheet of width $s_i$, and $N$ electrons in a concentric Gaussian sheet of larger width $s_e$.

The potential of one such plane vanishes on both sides, because the plane has neither net charge nor dipole. Using $1=(z^2/2)''$ and integrating by parts twice, with vanishing boundary terms, gives

$$\int U_{\rm pl}\,dz=\int\frac{z^2}{2}U_{\rm pl}''\,dz=\frac K2\int z^2n_{\rm pl}\,dz=-\frac K2N(s_e^2-s_i^2). \tag{15}$$

In a periodic stack, the contributions of all equivalent planes to one cell add up to the integral of one plane over all space. With period $p$, the cell mean is therefore

$$\overline U=-\frac{K}{2p}\sum_{\rm planes\ in\ cell}N(s_e^2-s_i^2). \tag{16}$$

It is negative because the electron cloud extends beyond the positive charge, leaving a region attractive to an electron.

The parameters are round numbers. The left crystal has $a=1.4$ Å and one plane per cell with $N=0.25$ Å$^{-2}$, $s_i=0.3$ Å and $s_e=0.6$ Å:

$$\overline U_{\rm left}=-\frac{180.951}{2\times1.4}\times0.25\times(0.36-0.09)\ \text{eV}=-4.362\ \text{eV}.$$

The right crystal has $b=2.5$ Å and two planes per cell. The first has $N=0.30$ Å$^{-2}$ and the same widths; the second has $N=0.10$ Å$^{-2}$, $s_i=0.3$ Å and $s_e=0.5$ Å:

$$\overline U_{\rm right}=-\frac{180.951}{2\times2.5}\,(0.30\times0.27+0.10\times0.16)\ \text{eV}=-3.510\ \text{eV}.$$

In addition, $q=0.01$ electrons per Å$^2$ are moved from left to right over $d_q=1.0$ Å, again as Gaussian sheets. Between two thin sheets $U'=Kq$, and outside them $U'=0$. The transfer therefore adds a step $Kq\,d_q=1.810$ eV; equal smearing of both sheets does not change it. With the zero of energy midway, the left level falls and the right level rises by half this amount, to $U_L=-5.267$ eV and $U_R=-2.606$ eV. The step is

$$\Delta U=0.8518\ \text{eV}+1.8095\ \text{eV}=2.6613\ \text{eV}. \tag{17}$$

The first term is the difference of the plane contributions. It would be missed by adding the dipoles of whole planes: each plane has zero dipole, and that sum gives only 1.810 eV, the difference between the vacuum levels outside two finite stacks.

## Reading the numbers

The potential of this charge density was evaluated on a grid of spacing 0.01 Å and averaged numerically. The peak-to-peak ripple in the bulk regions was:

| Windows | Left (eV) | Right (eV) |
|---|---:|---:|
| none | 2.42 | 4.98 |
| $a$ only | 0.00 | 2.60 |
| $b$ only | 0.27 | 0.00 |
| $a$ and $b$ | below $10^{-13}$ | below $10^{-13}$ |

With the window $a$ alone, the ripple left on the right is nearly as large as the step. Equation (5) accounts for it: at $a/b=0.56$ the first harmonic keeps the factor $\sin(0.56\pi)/(0.56\pi)=0.558$, and the second keeps $-0.105$. The averaged potential shows both factors.

After both windows the plateaus differ by 2.661 eV, in agreement with (17). The dipole integral (13) gives the same value. By contrast, moving the left cut of the raw dipole over one silicon period, from $-11.4$ to $-10$ Å, with the right cut fixed at 10 Å, makes its value vary over a range of about 114 eV. By (14) this range grows with the distance of the cut from the origin of $z$, so the number itself has no physical meaning.

The raw potential is bulk-like to within $10^{-6}$ eV outside the interval from $-2.26$ to 2.34 Å. With $\ell=1.95$ Å, equation (8) guarantees plateaus to that accuracy outside $-4.21$ to 4.29 Å. They are found already outside $-3.53$ to 3.63 Å. The guarantee is sufficient but not sharp: the disturbance dies off steeply away from the interface, so at first only a thin, weak part of it lies inside the window, and the kernel (10), which falls to zero at its ends, gives that part little weight. For a layer bounded by two such interfaces, (9) asks for about $2\times2.3+3.9=8.5$ Å.

## Fields and space charge

Suppose now that macroscopic fields add $F_Lz$ on the left and $F_Rz$ on the right, both measured from $z=0$. Because the kernel has unit area and zero first moment,

$$\int W(s)\,F(z+s)\,ds=Fz. \tag{18}$$

Beyond the interface region the double average therefore gives the lines $U_L+F_Lz$ and $U_R+F_Rz$. There are no plateaus, and the step must be defined by extrapolating both lines to a stated plane $z_0$:

$$\Delta U(z_0)=U_R-U_L+(F_R-F_L)z_0. \tag{19}$$

With $F_L=0.01$ and $F_R=0.03$ eV/Å added to the model, lines fitted to the averaged potential give 2.661 eV at $z_0=0$ and 2.681 eV at $z_0=1$ Å. The averaging has preserved the lines; the 0.020 eV change comes from the choice of plane.

A uniform space charge adds a parabola $cz^2$. By (11),

$$\int W(s)\,c(z+s)^2ds=cz^2+c\sigma^2, \tag{20}$$

so the level is shifted by $c\sigma^2$. For a charge number density $\rho$ in a medium of relative permittivity $\kappa$, $c=K\rho/(2\kappa)$. Here $\sigma^2=0.684$ Å$^2$. With $\rho=10^{-6}$ Å$^{-3}$, or $10^{18}$ cm$^{-3}$, and $\kappa=12$, the shift is $5\times10^{-6}$ eV. It is negligible, although the parabola itself must still be included in a long extrapolation.

## Wrong periods and disorder

Let the second window be $b(1+x)$ instead of $b$. The first oxide harmonic is then multiplied by

$$\frac{\sin[\pi(1+x)]}{\pi(1+x)}=-\frac{\sin\pi x}{\pi(1+x)}\approx-x\qquad(|x|\ll1), \tag{21}$$

and also by the factor (5) of the window $a$. A window of 2.6 Å has $x=0.04$, and the leading estimate is $-0.04\times0.558=-0.0223$. The averaged model potential gives $-0.0214$. The remaining ripple is 0.10 eV peak to peak, which bounds the error of a reading at one point of the right side. The mean level is not shifted, since a window of any length preserves constants; averaging the ripple over a true period recovers it.

Amorphous oxide has no period to choose. As a simple case, the planes of the right crystal were displaced at random, each as a rigid whole, with an rms displacement of 0.1 Å and the windows held at $a$ and $b$. In the one arrangement computed, the double average kept an rms ripple of 0.21 eV. Averaged further over 25 Å, however, the right level differed from that of the ordered crystal by only $-0.002$ eV.

Equation (15) explains why a long average helps in this model. Displacing a neutral plane does not change the integral of its potential. Over a long interval, only planes near the two ends alter the total, and dividing by the length makes their effect small. Its size can be estimated. The larger plane of the right crystal has an integral of magnitude 7.3 eV Å. If it lies at an end of the interval, a displacement of 0.1 Å changes the total by about this integral times the kernel height $1/b$ times 0.1 Å, or 0.29 eV Å. Divided by 25 Å, this is 0.012 eV. An error of about 0.01 eV is therefore to be expected, and the $-0.002$ eV found above is a favourable case. The argument needs neutral planes. Displacing a layer with net charge number $Q$ per area by $\delta$ leaves a step $-KQ\delta$, and independent steps of this kind accumulate, so that a longer average does not remove them. In SiO2 silicon and oxygen carry opposite charges, and in a real glass the composition and charge distribution of the layers vary too, so the argument does not carry over. Several structures must then be sampled.

## Use for Si/SiO2

Let $E_v$ be the valence-band edge. In a bulk calculation its position relative to the cell-mean potential, $E_v-\overline U$, does not depend on the arbitrary zero of energy. Adding this difference to the corresponding level in the interface cell gives

$$\Delta E_v=E_{v,R}-E_{v,L}=(E_v-\overline U)_R-(E_v-\overline U)_L+\Delta U. \tag{22}$$

The bulk and interface calculations must use the same definition of the electrostatic potential, including the same pseudopotentials, and the same strain in each material. Otherwise the reference does not cancel. Averaging also cannot repair an error in the band edges themselves, such as that of an approximate density functional.

For unstrained silicon along [001], the atomic layers are 1.36 Å apart, a quarter of the cubic lattice constant. This spacing is the period of the plane-averaged potential, because successive layers differ only by lateral shifts and rotations, which a plane average does not see. The model's left crystal uses the rounded value 1.4 Å. A real calculation needs the layer spacing of its own cell, because a window of the wrong length leaves a ripple. The oxide period depends on the polymorph and orientation, and must be taken from the strained cell actually used. The model's right crystal has 0.16 electrons per Å$^3$, less than half the valence density of SiO2, so its ripple and its 2.66 eV step are not predictions for the real interface. Nor is that step comparable with the measured valence-band offset, between 4 and 5 eV in magnitude, which also contains the bulk terms of (22). Thermally grown gate oxide is amorphous and breaks the assumption of a period $b$. The 0.21 eV ripple found above belongs to rigid shifts of whole planes and is not an estimate for such an oxide: when atoms are displaced independently, the ripple of the plane average falls roughly as the inverse square root of the number of atoms per plane, and so depends on the lateral size of the cell. A device under bias also has fields. An oxide field of 3 MV/cm is 0.03 eV/Å, the right-hand slope used above. Where both fields are uniform, (19) replaces the simple difference of plateaus. In a gated device the matching field of about 1 MV/cm at the silicon surface ends in large part on inversion or accumulation charge within a few nanometres, at densities near $10^{20}$ cm$^{-3}$. The shift (20) then stays below $10^{-3}$ eV, but the silicon side is curved, and a straight line does not extrapolate it correctly.

The program's results for the model are listed in the numerical output below.

## Table of computed values

```
K = e^2/epsilon_0: 180.951 eV A
periods a, b: 1.4, 2.5 A
grid spacing: 0.01 A
left plane: at 0.7 A, N 0.25 /A^2, s_i 0.3 A, s_e 0.6 A
right plane: at 0.8 A, N 0.3 /A^2, s_i 0.3 A, s_e 0.6 A
right plane: at 1.9 A, N 0.1 /A^2, s_i 0.3 A, s_e 0.5 A
transferred charge number: 0.01 /A^2 over 1.0 A
width of transferred sheets: 0.3 A
largest error in U'' = K n: 3.0e-06 eV/A^2
cell mean from left planes: -4.3622 eV
cell mean from right planes: -3.5105 eV
difference of these means, right-left: 0.8518 eV
step from transferred charge: 1.8095 eV
left level U_L, right level U_R: -5.2670, -2.6057 eV
step, plane formula: 2.6613 eV
step, double-average plateaus: 2.6613 eV
step, dipole of averaged charge: 2.6613 eV
peak-to-peak ripple, left and right:
  raw: 2.4216, 4.9818 eV
  window a only: 0.0000, 2.6047 eV
  window b only: 0.2691, 0.0000 eV
  both windows: 9.8e-15, 4.0e-15 eV
right harmonics 1, 2 after window a: factors 0.5583, -0.1046
bulk-like (to 1e-6 eV) outside: -2.26 to 2.34 A
kernel half-width (a+b)/2: 1.95 A
guaranteed flat outside: -4.21 to 4.29 A
found flat outside: -3.53 to 3.63 A
raw dipole, left cut moved over one period: -22.28 to 91.78 eV
averaged dipole, same cuts: spread 3.6e-15 eV
wrong right period: 2.6 A
  first harmonic factor: -0.02142, linear estimate -0.02233
  ripple left on right side: 0.0999 eV peak-to-peak
slopes left, right: 0.01, 0.03 eV/A
  step extrapolated to z = 0 A: 2.6613 eV
  step extrapolated to z = 1 A: 2.6813 eV
kernel variance (a^2+b^2)/12: 0.6842 A^2
space charge 1e-06 /A^3, permittivity 12.0: shift 5.2e-06 eV
random plane displacement, rms: 0.1 A
  rms ripple after both windows: 0.2068 eV
  error of right level averaged over 25 A: -0.0024 eV
```
